**Trapped-sphere load and plastic dent depth in copper**

For a rigid sphere of radius R and interference Δ, the leading load is F₀ = (4/3)E\*R^(1/2)Δ^(3/2), and the leading dent depth is d₀ = F₀/(2πRH). Here E\* is the pad's plane-strain modulus and H is the copper hardness. The program asserts that the point-load field satisfies equilibrium, has no surface shear and carries the correct total load. A numerical ring-contact solution, with the contact radius unknown, is compared with the Hertz and true-sphere laws; a separate ring calculation tests the flat-punch stiffness. Further assertions compare the cap force and the pad's axial stresses with quadrature, and the coupled dent depth with an energy minimum. For a 1 μm sphere in a 0.7 μm gap, the output gives a coupled load of 17.9 μN and a dent depth of 5.7 nm under load. It also shows that the assumed pad would yield, with a low estimate of 10.7 μN and 3.4 nm, and that sliding on the front half of the contact gives 11.2 nm at the same gap.

## Numerical verification

```python
"""Load on a rigid sphere trapped between copper and a soft pad, and its dent.

Result under test, to leading order in Estar/H:
    F0 = (4/3) Estar sqrt(R) Delta**1.5,    d0 = F0 / (2 pi R H)
R: sphere radius; Delta: sphere diameter minus gap; Estar: E/(1-nu^2) of the
pad; H: copper hardness (load / projected area); d: dent depth under load.
The gap runs from undented copper to the undeformed pad plane.
The coupled calculation replaces the pad indentation Delta by Delta-d.
SI units are used internally unless a block says it is dimensionless.
"""
import numpy as np
import sympy as sp
from scipy.constants import micro, nano, mega, giga, kilo
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk, ellipe

# ---- Point-load field: equilibrium, free shear, total load -----------------
x, y, z = sp.symbols("x y z", real=True)
nu_test = sp.Rational(2, 5)
rho = sp.sqrt(x**2 + y**2 + z**2)
phi, psi = 1 / rho, sp.log(rho + z)
# Displacements multiplied by twice the shear modulus.
disp = [-(1 - 2*nu_test)*sp.diff(psi, x) - z*sp.diff(phi, x),
        -(1 - 2*nu_test)*sp.diff(psi, y) - z*sp.diff(phi, y),
        2*(1 - nu_test)*phi - z*sp.diff(phi, z)]
axes = (x, y, z)
divergence = sum(sp.diff(u, q) for u, q in zip(disp, axes))
point = {x: 0.7, y: -0.4, z: 0.9}
for u, q in zip(disp, axes):
    laplacian = sum(sp.diff(u, s, 2) for s in axes)
    residual = (1 - 2*nu_test)*laplacian + sp.diff(divergence, q)
    assert abs(float(residual.subs(point))) < 1e-10
shear = sp.diff(disp[0], z) + sp.diff(disp[2], x)
assert abs(float(shear.subs({x: 0.7, y: -0.4, z: 0}))) < 1e-12
normal_stress = sp.diff(disp[2], z) + nu_test/(1 - 2*nu_test)*divergence
stress_fn = sp.lambdify(x, normal_stress.subs({y: 0, z: 1}), "numpy")
plane_load = -quad(lambda r: 2*np.pi*r*stress_fn(r), 0, np.inf)[0]
assert abs(plane_load/(2*np.pi) - 1) < 1e-7
# Surface sink-in per unit load, compared with 1/(pi Estar r) at E=1.
two_G = 1/(1 + float(nu_test))
sink = float(disp[2].subs({x: 2, y: 0, z: 0}))/two_G/plane_load
assert abs(sink*np.pi*2/(1 - float(nu_test)**2) - 1) < 1e-7


# ---- Numerical contact solution, dimensionless with R=Estar=1 -------------
def disc_displacement(b, r):
    """Surface displacement at r for unit pressure on a disc of radius b."""
    if b == 0:
        return 0.0
    if r <= b:
        return 4*b/np.pi*ellipe((r/b)**2)
    m = (b/r)**2
    return 4*r/np.pi*(ellipe(m) - (1 - m)*ellipk(m))


def chord_displacement(b, r):
    """The same displacement by direct integration of point loads."""
    if r < b:
        return quad(lambda t: 2*np.sqrt(b*b - (r*np.sin(t))**2),
                    0, np.pi)[0]/np.pi
    top = np.arcsin(b/r)
    return quad(lambda t: 2*np.sqrt(max(b*b - (r*np.sin(t))**2, 0)),
                -top, top)[0]/np.pi


for r in (0.4, 1.7):
    assert abs(disc_displacement(1., r)/chord_displacement(1., r) - 1) < 1e-6

edges = np.linspace(0, 1.1, 221)
mid = (edges[1:] + edges[:-1])/2
ring_area = np.pi*np.diff(edges**2)
discs = np.array([[disc_displacement(b, r) for b in edges] for r in mid])
influence = np.diff(discs, axis=1)


def solve_contact(profile, depth):
    """Find non-negative pressure without assuming the contact radius."""
    active = profile < depth
    while True:
        ids = np.flatnonzero(active)
        pressure = np.linalg.solve(influence[np.ix_(ids, ids)],
                                   depth - profile[ids])
        if np.all(pressure >= 0):
            break
        active[ids[pressure < 0]] = False
    full = np.zeros(len(mid))
    full[ids] = pressure
    clearance = influence @ full - (depth - profile)
    assert clearance.min() > -1e-8
    return full @ ring_area, edges[ids[-1] + 1]


def sphere_law(depth):
    """True spherical profile: return load/(Estar R^2) and a/R."""
    a = brentq(lambda q: q*np.arctanh(q) - depth, 1e-8, 1 - 1e-12)
    return (1 + a*a)*np.arctanh(a) - a, a


parabola = mid**2/2
sphere = 1 - np.sqrt(np.clip(1 - mid**2, 0, None))
for depth in (0.3, 0.6):
    load_num, a_num = solve_contact(parabola, depth)
    assert abs(load_num/(4/3*depth**1.5) - 1) < 0.01
    assert abs(a_num - np.sqrt(depth)) < 0.012
    assert abs(3*load_num/(4*a_num)/depth - 1) < 0.025
    load_num_s, a_num_s = solve_contact(sphere, depth)
    load_s, a_s = sphere_law(depth)
    assert abs(load_num_s/load_s - 1) < 0.01
    assert abs(a_num_s - a_s) < 0.012
inside = np.flatnonzero(edges[1:] <= 0.8 + 1e-9)
flat_p = np.linalg.solve(influence[np.ix_(inside, inside)],
                         np.ones(len(inside)))
# Tolerance covers the unresolved pressure singularity at the punch edge.
assert abs(flat_p @ ring_area[inside]/(2*0.8) - 1) < 0.02

# ---- Example inputs: rough typical copper-polishing values -----------------
R, gap = 0.5*micro, 0.7*micro
E_pad, nu_pad = 100*mega, 0.4
hardness = 1.0*giga
E_cu, nu_cu = 120*giga, 0.34
down_pressure = 20*kilo
pad_yield = 20*mega
asperity_radius = 20*micro
support_distance = 10*micro
Delta = 2*R - gap
Estar = E_pad/(1 - nu_pad**2)
Estar_cu = E_cu/(1 - nu_cu**2)


def pad_load(indent, modulus=Estar):
    return 4/3*modulus*np.sqrt(R)*indent**1.5


def cap_depth(load, H=hardness, fraction=1.0):
    area_over_pi = load/(np.pi*H*fraction)
    return R - np.sqrt(R*R - area_over_pi)


def coupled(modulus=Estar, H=hardness, fraction=1.0):
    """Return load and dent; fraction is the loaded part of the contact."""
    d = brentq(lambda q: pad_load(Delta - q, modulus)
               - fraction*np.pi*H*(2*R*q - q*q), 0, Delta, xtol=1e-18)
    return pad_load(Delta - d, modulus), d


F0 = pad_load(Delta)
d0 = F0/(2*np.pi*R*hardness)
F, d = coupled()
indent = Delta - d
a_pad = np.sqrt(R*indent)
a_cu = np.sqrt(2*R*d - d*d)

# Vertical force from normal pressure on the curved cap.
theta_edge = np.arccos(1 - d/R)
cap_force = quad(lambda t: hardness*np.cos(t)*2*np.pi*R*R*np.sin(t),
                 0, theta_edge, epsabs=0)[0]
assert abs(cap_force/F - 1) < 1e-7


# Minimum of stored pad energy plus plastic work, with depth in nm.
def total_work(depth_nm):
    q = depth_nm*nano
    elastic = 8/15*Estar*np.sqrt(R)*(Delta - q)**2.5
    plastic = np.pi*hardness*(R*q*q - q**3/3)
    return (elastic + plastic)/(F0*Delta)


best = minimize_scalar(total_work, bounds=(0, 50), method="bounded",
                       options={"xatol": 1e-7})
assert best.success and abs(best.x*nano/d - 1) < 1e-4
d_first = d0*(1 - 1.5*d0/Delta + d0/(2*R))
assert abs(d_first/d - 1) < 5*(d0/Delta)**2

# ---- Yield onset in the pad from the internal Hertz stress field -----------


def axis_difference(depth):
    """Axial stress difference / peak pressure; depth is in contact radii."""
    dphi = -(1 - depth*np.arctan2(1, depth))
    axial = -1/(1 + depth**2)
    radial = (1 + nu_pad)*dphi - axial/2
    return abs(axial - radial)


for depth in (0.3, 0.5, 1.2):
    dphi_q = -quad(lambda r: np.sqrt(1-r*r)*r*depth
                   / (r*r + depth**2)**1.5, 0, 1)[0]
    axial_q = -quad(lambda r: 3*np.sqrt(1-r*r)*r*depth**3
                    / (r*r + depth**2)**2.5, 0, 1)[0]
    radial_q = (1 + nu_pad)*dphi_q - axial_q/2
    assert abs(abs(axial_q-radial_q) - axis_difference(depth)) < 1e-7
peak = minimize_scalar(lambda q: -axis_difference(q), bounds=(0.05, 2),
                       method="bounded")
onset_pressure = 2*pad_yield/(3*(-peak.fun))
pad_pressure = F/(np.pi*a_pad**2)
F_yield_low = onset_pressure*np.pi*a_pad**2
d_yield_low = cap_depth(F_yield_low)

# ---- Copper consistency and other neglected effects ------------------------
elastic_cu_depth = (3*F/(4*Estar_cu*np.sqrt(R)))**(2/3)
elastic_cu_pressure = F/(np.pi*R*elastic_cu_depth)
assert elastic_cu_pressure > hardness
center_recovery = 3*F/(4*Estar_cu*a_cu)
residual_depth = d - center_recovery/2
assert 0 < residual_depth < d
sphere_ratio = sphere_law(indent/R)[0]/(4/3*(indent/R)**1.5)
asperity_ratio = np.sqrt(1/(1 + R/asperity_radius))
F_soft, d_soft = coupled(modulus=Estar/2)
F_hard, d_hard = coupled(H=2*hardness)
F_slide, d_slide = coupled(fraction=0.5)
support_sink = F/(np.pi*Estar*support_distance)
load_area = F/down_pressure
flush_hertz = pad_load(2*R)
flush_sphere = Estar*R*R*sphere_law(2.0)[0]


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Sphere diameter", 2*R/micro, "um")
show("Local gap", gap/micro, "um")
show("Interference", Delta/nano, "nm")
show("Pad Young modulus", E_pad/mega, "MPa")
show("Pad Poisson ratio", nu_pad, "(no unit)")
show("Pad plane-strain modulus", Estar/mega, "MPa")
show("Copper hardness", hardness/giga, "GPa")
show("Copper Young modulus", E_cu/giga, "GPa")
show("Copper Poisson ratio", nu_cu, "(no unit)")
show("Copper plane-strain modulus", Estar_cu/giga, "GPa")
show("Leading load F0", F0/micro, "uN")
show("Leading dent depth d0", d0/nano, "nm")
show("First-order corrected dent depth", d_first/nano, "nm")
show("Coupled load F", F/micro, "uN")
show("Coupled dent depth d", d/nano, "nm")
show("Coupled pad indentation", indent/nano, "nm")
show("Pad contact radius", a_pad/nano, "nm")
show("Copper contact radius", a_cu/nano, "nm")
show("Pad contact radius / sphere radius", a_pad/R, "(no unit)")
show("True-sphere load / Hertz load", sphere_ratio, "(no unit)")
show("Pad mean contact pressure", pad_pressure/mega, "MPa")
show("Assumed pad yield stress", pad_yield/mega, "MPa")
show("Pad mean pressure at yield onset", onset_pressure/mega, "MPa")
show("Low load estimate with pad yield", F_yield_low/micro, "uN")
show("Dent depth at that low load", d_yield_low/nano, "nm")
show("Elastic-copper mean pressure", elastic_cu_pressure/giga, "GPa")
show("Elastic rise of dent centre", center_recovery/nano, "nm")
show("Residual dent depth", residual_depth/nano, "nm")
show("Load with half pad modulus", F_soft/micro, "uN")
show("Depth with half pad modulus", d_soft/nano, "nm")
show("Load with double copper hardness", F_hard/micro, "uN")
show("Depth with double copper hardness", d_hard/nano, "nm")
show("Load in sliding, front half loaded", F_slide/micro, "uN")
show("Depth in sliding, front half loaded", d_slide/nano, "nm")
show("Assumed pad asperity radius", asperity_radius/micro, "um")
show("Load factor from asperity curvature", asperity_ratio, "(no unit)")
show("Distance to neighbouring support", support_distance/micro, "um")
show("Pad sink-in at that distance", support_sink/nano, "nm")
show("Nominal down-pressure", down_pressure/kilo, "kPa")
show("Nominal area carrying the same load", load_area/micro**2, "um2")
show("Flush pad, Hertz outside its range", flush_hertz/micro, "uN")
show("Flush pad, linear true-sphere law", flush_sphere/micro, "uN")
print("done: every assertion held")
```

Printed output:

```
Sphere diameter: 1 um
Local gap: 0.7 um
Interference: 300 nm
Pad Young modulus: 100 MPa
Pad Poisson ratio: 0.4 (no unit)
Pad plane-strain modulus: 119 MPa
Copper hardness: 1 GPa
Copper Young modulus: 120 GPa
Copper Poisson ratio: 0.34 (no unit)
Copper plane-strain modulus: 135.7 GPa
Leading load F0: 18.44 uN
Leading dent depth d0: 5.871 nm
First-order corrected dent depth: 5.733 nm
Coupled load F: 17.92 uN
Coupled dent depth d: 5.736 nm
Coupled pad indentation: 294.3 nm
Pad contact radius: 383.6 nm
Copper contact radius: 75.52 nm
Pad contact radius / sphere radius: 0.7672 (no unit)
True-sphere load / Hertz load: 0.9409 (no unit)
Pad mean contact pressure: 38.76 MPa
Assumed pad yield stress: 20 MPa
Pad mean pressure at yield onset: 23.18 MPa
Low load estimate with pad yield: 10.71 uN
Dent depth at that low load: 3.422 nm
Elastic-copper mean pressure: 4.229 GPa
Elastic rise of dent centre: 1.311 nm
Residual dent depth: 5.08 nm
Load with half pad modulus: 9.088 uN
Depth with half pad modulus: 2.901 nm
Load with double copper hardness: 18.18 uN
Depth with double copper hardness: 2.901 nm
Load in sliding, front half loaded: 17.42 uN
Depth in sliding, front half loaded: 11.21 nm
Assumed pad asperity radius: 20 um
Load factor from asperity curvature: 0.9877 (no unit)
Distance to neighbouring support: 10 um
Pad sink-in at that distance: 4.79 nm
Nominal down-pressure: 20 kPa
Nominal area carrying the same load: 895.8 um2
Flush pad, Hertz outside its range: 112.2 uN
Flush pad, linear true-sphere law: 90.29 uN
done: every assertion held
```
